# Nonexponential capacitance transients from a single trap level: a program that tests the result

```python
"""One trap level, density comparable to doping, in an n-type Schottky diode.
Result under test: at constant bias the capacitance transient is nonexponential,
while at constant capacitance the bias transient is exponential with the trap's
emission rate, apart from a small correction from the edge of the emptied region.
Closed form (sharp edges), with g = 1 - exp(-e t) and r = N_T/N:
  psi - Vt = (q/2 eps) [N w^2 + N_T g (w - lam)^2],   C = eps A / w
N: net fixed charge density with traps filled (= bulk electron density)
N_T: trap density; e: emission rate; w: depletion width; psi: band bending
lam: width of the edge region in which traps stay filled; Vt = kT/q; tau = e t
Reference: nonlinear Poisson equation with Boltzmann electrons and local capture
and emission at each grid point; capacitance from linear response, traps frozen.
SI units inside; engineering units in the printout.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, curve_fit
from scipy.special import exp1

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
# Rough typical parameters of a lightly doped Ga2O3 Schottky diode
EPS_R, MASS, BARRIER, GAP = 10.0, 0.28, 1.10, 4.8
eps = EPS_R * sc.epsilon_0
SIGMA = 5e-19            # capture cross section, m^2
AREA = 1e-6              # m^2
N_NET = 2e21             # m^-3
N_TRAP = 3e21            # m^-3
DEPTH = 0.80             # eV below the conduction band
V_REV, V_PULSE = 5.0, 0.5
T_PULSE, F_PROBE = 0.02, 1e6

TAU = np.r_[np.arange(400) * 0.01, 4 + np.arange(101) * 0.1]
EARLY = TAU < 4.0


def make_device(temp, densities=(N_TRAP,), depths=(DEPTH,)):
    d = SimpleNamespace(T=temp, Vt=kB * temp / q)
    d.NT = np.array(densities)[:, None]
    d.ND = N_NET + sum(densities)
    d.Nc = 2 * (MASS * m0 * kB * temp / (2 * np.pi * hbar**2))**1.5
    d.v = np.sqrt(3 * kB * temp / (MASS * m0))
    d.n1 = d.Nc * np.exp(-np.array(depths)[:, None] / d.Vt)
    d.c = SIGMA * d.v
    d.e = d.c * d.n1
    d.fermi = d.Vt * np.log(d.Nc / N_NET)
    d.vbi = BARRIER - d.fermi
    d.psi0 = d.vbi + V_REV
    d.W0 = np.sqrt(2 * eps * (d.psi0 - d.Vt) / (q * N_NET))
    d.lam = np.sqrt(2 * eps * (depths[0] - d.fermi - d.Vt) / (q * N_NET))
    d.debye = np.sqrt(eps * d.Vt / (q * N_NET))
    d.x = np.linspace(0, d.W0 + 12 * d.debye, 581)
    d.h = d.x[1]
    return d


def jacobian(d, n):
    ab = np.full((3, len(n) - 2), 1 / d.h**2)
    ab[1] = -2 / d.h**2 - q * n[1:-1] / (eps * d.Vt)
    return ab


def solve_poisson(d, psi, surface, trapped):
    psi = psi.copy()
    psi[0], psi[-1] = surface, 0.0
    for _ in range(200):
        n = N_NET * np.exp(-psi / d.Vt)
        charge = q * (d.ND - trapped - n) / eps
        res = (psi[:-2] - 2 * psi[1:-1] + psi[2:]) / d.h**2 - charge[1:-1]
        step = solve_banded((1, 1), jacobian(d, n), -res)
        psi[1:-1] += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-7:
            return psi
    raise RuntimeError("Poisson solver did not converge")


def response_width(d, psi):
    """eps*A/C from the linear response to a surface voltage, traps frozen."""
    n = N_NET * np.exp(-psi / d.Vt)
    rhs = np.zeros(len(n) - 2)
    rhs[0] = -1 / d.h**2
    return d.h / (1 - solve_banded((1, 1), jacobian(d, n), rhs)[0])


def critical_field(temp):
    """Field scale of phonon-assisted tunnelling, rate ~ exp((F/Fc)^2)."""
    t2 = hbar / (2 * kB * temp)
    return np.sqrt(3 * MASS * m0 * hbar / (q**2 * t2**3))


def simulate(d, hold_capacitance, field_effect=False):
    fill = np.ones((len(d.NT), len(d.x)))
    surface = d.psi0
    psi = surface * np.clip(1 - d.x / d.W0, 0, None)**2
    bias, width = [], []
    target = None
    for i in range(len(TAU)):
        if i:
            dt = (TAU[i] - TAU[i - 1]) / d.e[0, 0]
            n = N_NET * np.exp(-psi / d.Vt)
            rate = d.e + d.c * n
            if field_effect:
                field = np.gradient(psi, d.x)
                rate = rate * np.exp((field / critical_field(d.T))**2)
            equil = n / (n + d.n1)
            fill = equil + (fill - equil) * np.exp(-rate * dt)
        trapped = (d.NT * fill).sum(axis=0)
        for _ in range(40):
            psi = solve_poisson(d, psi, surface, trapped)
            w = response_width(d, psi)
            if target is None:
                target = w
            if not hold_capacitance or abs(w / target - 1) < 1e-7:
                break
            surface += q * N_NET * w * (target - w) / eps
        else:
            raise RuntimeError("capacitance loop did not converge")
        bias.append(surface)
        width.append(w)
    peak = (psi[0] - psi[1]) / d.h
    return SimpleNamespace(psi=np.array(bias), w=np.array(width), peak=peak)


def apparent_rate(values, at):
    """-d ln|final - value| / d tau, in units of the emission rate."""
    signal = np.abs(values[-1] - values)[EARLY]
    return np.interp(at, TAU[EARLY], -np.gradient(np.log(signal), TAU[EARLY]))


def one_exp(t, a, k):
    return a * np.exp(-k * t)


def two_exp(t, a, k, b, m):
    return a * np.exp(-k * t) + b * np.exp(-m * t)


def fit(values, model, start):
    use = EARLY & (TAU >= 0.1)
    y = (values[-1] - values[use]) / (values[-1] - values[0])
    p, _ = curve_fit(model, TAU[use], y, p0=start, maxfev=20000)
    return p, np.sqrt(np.mean((model(TAU[use], *p) - y)**2))


def fit_two_rates(values, start):
    p, err = fit(values, two_exp, start)
    return min(p[1], p[3]), max(p[1], p[3]), err


def width_formula(d, g, lam):
    a = N_TRAP / N_NET * g
    return (a * lam + np.sqrt((1 + a) * d.W0**2 - a * lam**2)) / (1 + a)


def width_by_quadrature(d, g, lam):
    """Find w so that the first moment of the charge gives the band bending."""
    def excess(w_um):
        edge = w_um - lam * 1e6
        density = lambda x: x * (1 + N_TRAP / N_NET * g * (x < edge))
        moment = quad(density, 0, edge)[0] + quad(density, edge, w_um)[0]
        return q * N_NET * 1e-12 / eps * moment - (d.psi0 - d.Vt)
    return brentq(excess, lam * 1e6 + 1e-6, 2 * d.W0 * 1e6, xtol=1e-13) * 1e-6


dev = make_device(350.0)
e0 = dev.e[0, 0]

# Closed-form width against quadrature and root finding
for g in (0.0, 0.3, 0.7, 1.0):
    for lam in (0.0, dev.lam):
        ref = width_by_quadrature(dev, g, lam)
        assert abs(width_formula(dev, g, lam) / ref - 1) < 1e-8

# Apparent rate e(1 + Cinf/C)/2 for lam = 0, by finite differences
inv_w = lambda t: 1 / width_by_quadrature(dev, 1 - np.exp(-t), 0.0)
c_inf = 1 / width_by_quadrature(dev, 1.0, 0.0)
for t in (0.1, 0.5, 2.0):
    slope = (inv_w(t + 1e-3) - inv_w(t - 1e-3)) / 2e-3
    k_num = slope / (c_inf - inv_w(t))
    assert abs(k_num - (1 + c_inf / inv_w(t)) / 2) < 1e-4

# Weights of exp(-j e t) in the capacitance transient, by contour transform
circle = np.exp(2j * np.pi * np.arange(128) / 128)
def harmonics(lam):
    return -np.fft.fft(1 / width_formula(dev, 1 - circle, lam)).real[1:40] / 128
s = N_TRAP / (N_TRAP + N_NET)
binomial = np.array([s / 2, s**2 / 8, s**3 / 16])
assert np.allclose(harmonics(0.0)[:3] / c_inf, binomial, rtol=1e-8)
weights = harmonics(dev.lam)
total = 1 / width_formula(dev, 1.0, dev.lam) - 1 / dev.W0
assert abs(weights.sum() / total - 1) < 1e-6 and np.all(weights[:3] > 0)
share = 100 * weights[:3] / total

# Constant bias: full simulation against the sharp-edge formula
cv = simulate(dev, False)
cap = eps * AREA / cv.w
cap_formula = eps * AREA / width_formula(dev, 1 - np.exp(-TAU), dev.lam)
cap_dev = np.max(np.abs(cap / cap_formula - 1))
assert cap_dev < 0.02 and abs(cap[-1] / cap_formula[-1] - 1) < 0.005
times = np.array([0.2, 2.0])
k_cv, k_cv_formula = apparent_rate(cap, times), apparent_rate(cap_formula, times)
# the finite edge (tens of nm) and its refilling lag shift the rate by some percent
assert np.all(np.abs(k_cv / k_cv_formula - 1) < 0.15) and k_cv[0] > 1.2

# Constant capacitance: exponential, amplitude, and small edge correction
cc = simulate(dev, True)
k_cc = apparent_rate(cc.psi, times)
x1 = dev.W0 - dev.lam
ell = eps * dev.Vt / (q * N_NET * dev.lam)
k_edge = 1 + 2 * ell / x1 * np.exp(times) * exp1(times)
assert np.all(np.abs(k_cc - k_edge) < 0.006)
swing = cc.psi[-1] - cc.psi[0]
swing_formula = q * N_TRAP * x1**2 / (2 * eps)
assert abs(swing / swing_formula - 1) < 0.01
nt_voltage = 2 * eps * swing / (q * x1**2)
nt_dilute = 2 * N_NET * (cap[-1] - cap[0]) / cap[0]
assert nt_dilute < 0.5 * N_TRAP

# Fits: one exponential suits the voltage, not the capacitance
p_cv, err_cv = fit(cap, one_exp, (1, 1.2))
p_cc, err_cc = fit(cc.psi, one_exp, (1, 1))
slow, fast, err_two = fit_two_rates(cap, (0.7, 1.0, 0.3, 2.5))
assert err_cv > 3 * err_cc
assert err_cv > 5 * err_two

# Sharp edges: slow fitted rate close to e. The finite edge, where capture
# competes with emission, raises it; the fast component is present in both.
slow_sharp, fast_sharp, _ = fit_two_rates(cap_formula, (0.7, 1.0, 0.3, 2.5))
assert abs(slow_sharp - 1) < 0.1, slow_sharp
assert fast_sharp > 1.5, fast_sharp
assert slow_sharp < slow < 1.25, (slow_sharp, slow)
assert fast > 1.5, fast

# Both fitted components have the activation energy of the real level
arrhenius = []
for temp in (330.0, 370.0):
    other = make_device(temp)
    sim = simulate(other, False)
    a, b, _ = fit_two_rates(1 / sim.w, (0.7, 1.0, 0.3, 2.5))
    arrhenius.append((q / (kB * temp),
                      np.log(a * other.e[0, 0] / temp**2),
                      np.log(b * other.e[0, 0] / temp**2)))
lo, hi = np.array(arrhenius)
energy = -(hi[1:] - lo[1:]) / (hi[0] - lo[0])
assert np.all(np.abs(energy - DEPTH) < 0.03), energy

# Control 1: dilute traps give a nearly exponential capacitance transient
dilute = simulate(make_device(350.0, (0.01 * N_NET,)), False)
k_dilute = apparent_rate(1 / dilute.w, times)
assert np.all(np.abs(k_dilute - 1) < 0.06), k_dilute

# Control 2: two real levels remain visible at constant capacitance
pair = make_device(350.0, (N_TRAP / 2, N_TRAP / 2),
                   (DEPTH, DEPTH - dev.Vt * np.log(4)))
two = simulate(pair, True)
r_slow, r_fast, _ = fit_two_rates(two.psi, (0.5, 1.0, 0.5, 4.0))
_, err_pair = fit(two.psi, one_exp, (1, 1.5))
assert abs(r_fast / r_slow / 4 - 1) < 0.12, (r_slow, r_fast)
assert err_pair > 5 * err_cc, (err_pair, err_cc)

# Neglected effects, sized for this example
pat = simulate(dev, True, field_effect=True)
k_pat = apparent_rate(pat.psi, times)
assert np.all(np.abs(k_pat - k_cc) < 0.1), k_pat
n_pulse = N_NET * np.exp(-(dev.vbi - V_PULSE) / dev.Vt)
occupancy = n_pulse / (n_pulse + dev.n1[0, 0])
fill_time = 1 / (e0 + dev.c * n_pulse)
assert occupancy > 0.99 and T_PULSE > 5 * fill_time
lowering = np.sqrt(q * cc.peak / (4 * np.pi * eps))
richardson = MASS * 4 * np.pi * q * m0 * kB**2 / sc.h**3
leak = richardson * dev.T**2 * np.exp(-(BARRIER - lowering) / dev.Vt)
leak_capture = dev.c * leak / (q * dev.v) / e0
e00 = hbar / 2 * np.sqrt(dev.ND / (MASS * m0 * eps))
hole_rate = 1e13 * np.exp(-(GAP - DEPTH) / dev.Vt)
assert leak_capture < 0.01 and e00 < 0.1 * dev.Vt and hole_rate < 1e-6 * e0

print(f"Temperature: {dev.T:.0f} K; kT: {dev.Vt*1e3:.2f} meV")
print(f"Relative permittivity: {EPS_R:.0f}; mass: {MASS:.2f} m0")
print(f"Barrier: {BARRIER:.2f} eV; area: {AREA*1e4:.2f} cm2")
print(f"Shallow donors N_D: {dev.ND*1e-6:.2e} cm-3")
print(f"Traps N_T: {N_TRAP*1e-6:.2e} cm-3; depth: {DEPTH:.2f} eV")
print(f"Net density N, traps filled: {N_NET*1e-6:.2e} cm-3")
print(f"Capture cross section: {SIGMA*1e4:.1e} cm2")
print(f"Thermal velocity: {dev.v*100:.2e} cm/s; N_C: {dev.Nc*1e-6:.2e} cm-3")
print(f"Emission rate e: {e0:.3f} s-1; 1/e: {1/e0:.3f} s")
print(f"E_C - E_F in bulk: {dev.fermi:.3f} eV; built-in: {dev.vbi:.3f} V")
print(f"Reverse bias: {V_REV:.1f} V; band bending: {dev.psi0:.3f} V")
print(f"Initial width W0: {dev.W0*1e9:.0f} nm; lambda: {dev.lam*1e9:.0f} nm")
print(f"x1 = W0 - lambda: {x1*1e9:.0f} nm; edge length l: {ell*1e9:.1f} nm")
print("-- constant bias, capacitance transient --")
print(f"Final width, simulated: {cv.w[-1]*1e9:.0f} nm")
print(f"C initial, final, simulated: {cap[0]*1e12:.2f}, {cap[-1]*1e12:.2f} pF")
print(f"C initial, final, formula: {cap_formula[0]*1e12:.2f}, "
      f"{cap_formula[-1]*1e12:.2f} pF")
print(f"Largest C difference, formula-simulation: {100*cap_dev:.2f} %")
print(f"Weights of rates e, 2e, 3e: {share[0]:.1f}, {share[1]:.1f}, "
      f"{share[2]:.1f} %")
print(f"Apparent rate/e at et=0.2, 2, formula: {k_cv_formula[0]:.3f}, "
      f"{k_cv_formula[1]:.3f}")
print(f"Apparent rate/e at et=0.2, 2, simulated: {k_cv[0]:.3f}, {k_cv[1]:.3f}")
print(f"One-exponential fit: rate/e {p_cv[1]:.3f}, rms error {100*err_cv:.3f} %")
print(f"Two-exponential fit, simulated: rates/e {slow:.3f}, {fast:.3f}, "
      f"rms error {100*err_two:.4f} %")
print(f"Two-exponential fit, sharp-edge formula: rates/e {slow_sharp:.3f}, "
      f"{fast_sharp:.3f}")
print(f"Activation energies, 330-370 K: slow {energy[0]:.3f}, "
      f"fast {energy[1]:.3f} eV")
print(f"N_T from dilute formula 2N dC/C: {nt_dilute*1e-6:.2e} cm-3")
print("-- constant capacitance, voltage transient --")
print(f"Reverse bias initial, final: {cc.psi[0]-dev.vbi:.2f}, "
      f"{cc.psi[-1]-dev.vbi:.2f} V")
print(f"Voltage swing, simulated, formula: {swing:.3f}, {swing_formula:.3f} V")
print(f"Apparent rate/e at et=0.2, 2, simulated: {k_cc[0]:.4f}, {k_cc[1]:.4f}")
print(f"Apparent rate/e at et=0.2, 2, edge formula: {k_edge[0]:.4f}, "
      f"{k_edge[1]:.4f}")
print(f"One-exponential fit: rate/e {p_cc[1]:.3f}, rms error {100*err_cc:.3f} %")
print(f"N_T from voltage swing: {nt_voltage*1e-6:.3e} cm-3")
print("-- controls --")
print(f"Dilute traps (N_T = 0.01 N), constant bias, rate/e at et=0.2, 2: "
      f"{k_dilute[0]:.3f}, {k_dilute[1]:.3f}")
print(f"Two real levels (rates e, 4e), constant C, fitted rates/e: "
      f"{r_slow:.3f}, {r_fast:.3f}")
print(f"Two real levels, one-exponential rms error: {100*err_pair:.2f} %")
print("-- neglected effects --")
print(f"Peak field at end, constant C: {cc.peak*1e-8:.3f} MV/cm")
print(f"Phonon-assisted tunnelling field scale: "
      f"{critical_field(dev.T)*1e-8:.3f} MV/cm")
print(f"Constant-C rate/e with that tunnelling, et=0.2, 2: {k_pat[0]:.4f}, "
      f"{k_pat[1]:.4f}")
print(f"Barrier tunnelling energy E00: {e00*1e3:.2f} meV")
print(f"Degeneracy, N/N_C: {N_NET/dev.Nc:.1e}")
print(f"Leakage capture rate / e: {leak_capture:.1e}")
print(f"Pulse: +{V_PULSE:.1f} V, {T_PULSE*1e3:.0f} ms; surface filling time: "
      f"{fill_time*1e3:.2f} ms")
print(f"Trap occupancy at surface after pulse: {occupancy:.4f}")
print(f"Emission rate / probe angular frequency: {e0/(2*np.pi*F_PROBE):.1e}")
print(f"Hole emission rate, attempt rate 1e13 s-1: {hole_rate:.0e} s-1")
print("done: every assertion held")
```

Running it gives:

```
Temperature: 350 K; kT: 30.16 meV
Relative permittivity: 10; mass: 0.28 m0
Barrier: 1.10 eV; area: 0.01 cm2
Shallow donors N_D: 5.00e+15 cm-3
Traps N_T: 3.00e+15 cm-3; depth: 0.80 eV
Net density N, traps filled: 2.00e+15 cm-3
Capture cross section: 5.0e-15 cm2
Thermal velocity: 2.38e+07 cm/s; N_C: 4.69e+18 cm-3
Emission rate e: 1.689 s-1; 1/e: 0.592 s
E_C - E_F in bulk: 0.234 eV; built-in: 0.866 V
Reverse bias: 5.0 V; band bending: 5.866 V
Initial width W0: 1796 nm; lambda: 544 nm
x1 = W0 - lambda: 1252 nm; edge length l: 15.3 nm
-- constant bias, capacitance transient --
Final width, simulated: 1430 nm
C initial, final, simulated: 49.30, 61.94 pF
C initial, final, formula: 49.30, 61.89 pF
Largest C difference, formula-simulation: 0.78 %
Weights of rates e, 2e, 3e: 73.4, 17.3, 5.6 %
Apparent rate/e at et=0.2, 2, formula: 1.301, 1.034
Apparent rate/e at et=0.2, 2, simulated: 1.419, 1.152
One-exponential fit: rate/e 1.258, rms error 0.558 %
Two-exponential fit, simulated: rates/e 1.140, 2.938, rms error 0.0205 %
Two-exponential fit, sharp-edge formula: rates/e 1.017, 2.675
Activation energies, 330-370 K: slow 0.801, fast 0.797 eV
N_T from dilute formula 2N dC/C: 1.02e+15 cm-3
-- constant capacitance, voltage transient --
Reverse bias initial, final: 5.00, 9.27 V
Voltage swing, simulated, formula: 4.266, 4.253 V
Apparent rate/e at et=0.2, 2, simulated: 1.0358, 1.0080
Apparent rate/e at et=0.2, 2, edge formula: 1.0365, 1.0088
One-exponential fit: rate/e 1.016, rms error 0.074 %
N_T from voltage swing: 3.009e+15 cm-3
-- controls --
Dilute traps (N_T = 0.01 N), constant bias, rate/e at et=0.2, 2: 1.041, 1.011
Two real levels (rates e, 4e), constant C, fitted rates/e: 1.010, 4.056
Two real levels, one-exponential rms error: 1.79 %
-- neglected effects --
Peak field at end, constant C: 0.133 MV/cm
Phonon-assisted tunnelling field scale: 0.492 MV/cm
Constant-C rate/e with that tunnelling, et=0.2, 2: 1.0431, 1.0234
Barrier tunnelling energy E00: 0.78 meV
Degeneracy, N/N_C: 4.3e-04
Leakage capture rate / e: 4.7e-05
Pulse: +0.5 V, 20 ms; surface filling time: 0.78 ms
Trap occupancy at surface after pulse: 0.9987
Emission rate / probe angular frequency: 2.7e-07
Hole emission rate, attempt rate 1e13 s-1: 3e-45 s-1
done: every assertion held
```
